# Addition Energies of a Silicon Dot with Valley and Orbital Levels: a numerical check

```python
"""
Result under test: in the constant-interaction model the first four addition
energies A(N) = mu(N+1) - mu(N), N = 1..4, of a silicon dot are
    U, U + Ev, U, U + Eo - Ev      for 0 < Ev < Eo.
U  = e^2/C, charging energy; C = total capacitance of the dot
Ev = valley splitting; Eo = spacing from the ground level to the next orbital
mu(N) = E(N) - E(N-1), with E(N) the ground-state energy of N electrons
Energies are in meV and lengths in nm unless a comment says otherwise. The
two-electron and point-charge calculations work in units of Eo and of the
oscillator length; their printed energies are in meV.
The later parts size effects that the model neglects.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.special import gamma

U, Ev, Eo = 10.0, 1.0, 4.0
lever_arm = 0.2
mass_ratio, permittivity = 0.19, 11.7       # rough silicon values
barrier_above_level, barrier_width = 20.0, 10.0
kB = sc.k / sc.e * 1e3                      # meV/K

# All occupations of 3 orbitals x 2 valleys x 2 spins
occupation = (np.arange(4096)[:, None] >> np.arange(12)) & 1
electron_number = occupation.sum(axis=1)


def configuration_energies(valley, orbital):
    levels = [o + v for o in (0.0, orbital, orbital)
              for v in (0.0, valley) for spin in (0, 1)]
    return occupation @ np.array(levels)


def lowest_energies(valley, orbital):
    energies = configuration_energies(valley, orbital)
    return np.array([energies[electron_number == n].min() for n in range(13)])


def gate_thresholds(charging, valley, orbital):
    """Gate voltages (V) where the ground-state charge rises to 1..5."""
    level_sum = lowest_energies(valley, orbital) * 1e-3       # eV
    c_total = 1e3 / charging                # capacitance in e/V
    c_gate = lever_arm * c_total
    c_leads = c_total - c_gate              # source and drain, grounded
    n = np.arange(13)

    def ground_number(vg):
        phi = (c_gate * vg - n) / c_total
        stored = 0.5 * c_leads * phi**2 + 0.5 * c_gate * (phi - vg)**2
        supply_work = vg * c_gate * (vg - phi)
        return np.argmin(stored - supply_work + level_sum)

    result = []
    for target in range(1, 6):
        low, high = 0.0, 6 * charging * 1e-3 / lever_arm
        for _ in range(45):
            middle = 0.5 * (low + high)
            if ground_number(middle) >= target:
                high = middle
            else:
                low = middle
        result.append(0.5 * (low + high))
    return np.array(result)


def closed_result(charging, valley, orbital):
    return np.array([charging, charging + valley, charging,
                     charging + orbital - valley])


for case in [(U, Ev, Eo), (7.0, 0.3, 2.5), (15.0, 3.0, 3.7)]:
    measured = np.diff(gate_thresholds(*case)) * lever_arm * 1e3
    assert np.allclose(measured, closed_result(*case), atol=1e-6)

thresholds = gate_thresholds(U, Ev, Eo)
additions = np.diff(thresholds) * lever_arm * 1e3
numbers = np.arange(13)
total_energy = lowest_energies(Ev, Eo) + 0.5 * U * numbers**2
mu = np.diff(total_energy)[:5]              # at zero gate voltage
assert np.allclose(mu, thresholds * lever_arm * 1e3, atol=1e-6)

# Valley splitting above the orbital spacing: the filling order changes
Ev_large = 5.0
swapped = np.diff(gate_thresholds(U, Ev_large, Eo)) * lever_arm * 1e3
assert not np.allclose(swapped, closed_result(U, Ev_large, Eo), atol=0.1)

# Finite temperature: spacing of the half-filling points of the mean charge
state_energy = configuration_energies(Ev, Eo) + 0.5 * U * electron_number**2


def thermal_additions(temperature):
    def mean_number(potential):
        x = (potential * electron_number - state_energy) / (kB * temperature)
        weight = np.exp(x - x.max())
        return weight @ electron_number / weight.sum()
    points = [brentq(lambda p: mean_number(p) - (n + 0.5),
                     mu[n] - 4, mu[n] + 4) for n in range(5)]
    return np.diff(points)


degeneracy = []
one_body = configuration_energies(Ev, Eo)
for n in range(6):
    energies_n = one_body[electron_number == n]
    degeneracy.append(np.sum(energies_n < energies_n.min() + 1e-9))
T_cold, T_helium, T_room = 0.1, 4.2, 300.0
entropy_shift = -kB * T_cold * np.diff(np.log(degeneracy))
cold = thermal_additions(T_cold)
assert np.allclose(cold, additions + np.diff(entropy_shift), atol=1e-5)
helium = thermal_additions(T_helium)
assert kB * T_room > additions.max()

# Oscillator length and Coulomb strength of a circular parabolic dot
hbar2_over_m = sc.hbar**2 / (mass_ratio * sc.m_e) / sc.e * 1e21   # meV nm^2
length = np.sqrt(hbar2_over_m / Eo)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * permittivity) * 1e12  # meV nm
strength = coulomb / (length * Eo)


def relative_energy(m, lam, size=9):
    """Lowest relative-motion energy of two electrons, in units of Eo.
    Basis r^(m+k) exp(-r^2/4), angular momentum m."""
    def moment(p):                          # integral of r^p exp(-r^2/2)
        return 2**((p - 1) / 2) * gamma((p + 1) / 2)
    H, S = np.zeros((size, size)), np.zeros((size, size))
    for i in range(size):
        for j in range(size):
            a, b = m + i, m + j
            s = a + b
            centre = a * b + m * m
            H[i, j] = (centre * moment(s - 1) if centre else 0.0)
            H[i, j] += -0.5 * s * moment(s + 1) + 0.5 * moment(s + 3)
            H[i, j] += lam * moment(s)
            S[i, j] = moment(s + 1)
    d = 1 / np.sqrt(np.diag(S))
    return eigh(H * np.outer(d, d), S * np.outer(d, d), eigvals_only=True)[0]


# Analytically solvable cases, and convergence at the strength used
assert abs(relative_energy(0, 1.0) - 2) < 1e-6
assert abs(relative_energy(1, np.sqrt(3)) - 3) < 1e-6
for m in (0, 1):
    assert abs(relative_energy(m, strength, 7)
               - relative_energy(m, strength, 9)) < 1e-3
pair_addition = Eo * (relative_energy(0, strength) - 1)
pair_gap = Eo * (relative_energy(1, strength) - relative_energy(0, strength))
assert 0 < pair_gap < Eo

# Classical point charges in the same parabola: charging part against N
rng = np.random.default_rng(3)


def cluster_parts(x, n):
    xy = x.reshape(n, 2)
    i, j = np.triu_indices(n, 1)
    distance = np.sqrt(((xy[i] - xy[j])**2).sum(axis=1))
    return 0.5 * (xy**2).sum(), strength * (1 / distance).sum()


cluster = [0.0, 0.0]
for n in range(2, 6):
    runs = [minimize(lambda x: sum(cluster_parts(x, n)),
                     rng.normal(size=2 * n) * 1.5) for _ in range(8)]
    best = min(runs, key=lambda run: run.fun)
    trap, repulsion = cluster_parts(best.x, n)
    assert abs(repulsion - 2 * trap) < 1e-3 * repulsion   # scaling condition
    cluster.append(best.fun)
assert abs(cluster[2] - 1.5 * (strength**2 / 2)**(1 / 3)) < 1e-5
classical = Eo * np.diff(cluster, 2)
assert classical[1:].max() < classical[0]

# Tunnel broadening: wave matching at a rectangular barrier
energy = Eo / 2
height = energy + barrier_above_level
k = np.sqrt(2 * energy / hbar2_over_m)
q = np.sqrt(2 * barrier_above_level / hbar2_over_m)
g, h = np.exp(q * barrier_width), np.exp(-q * barrier_width)
matching = np.array([[1, -1, -1, 0], [-1j * k, -q, q, 0],
                     [0, g, h, -1], [0, q * g, -q * h, -1j * k]])
amplitudes = np.linalg.solve(matching, np.array([-1, -1j * k, 0, 0]))
transmission = abs(amplitudes[3])**2
closed_T = 1 / (1 + height**2 * np.sinh(q * barrier_width)**2
                / (4 * energy * barrier_above_level))
assert abs(transmission / closed_T - 1) < 1e-8
broadening = 2 * Eo / (2 * np.pi) * transmission          # two barriers
assert broadening < 0.1 * Ev


def show(label, values, unit, digits=2):
    text = ", ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


print("INPUTS")
show("charging energy U = e^2/C", U, "meV")
show("valley splitting Ev", Ev, "meV")
show("orbital spacing Eo", Eo, "meV")
show("gate lever arm", lever_arm, "")
print("CONSTANT-INTERACTION RESULT")
show("total capacitance", sc.e / (U * 1e-3) * 1e18, "aF")
show("gate capacitance", lever_arm * sc.e / (U * 1e-3) * 1e18, "aF")
show("one-electron levels filled 1..5",
     np.diff(lowest_energies(Ev, Eo))[:5], "meV")
show("mu(1)..mu(5) at zero gate voltage", mu, "meV")
show("addition energies A(1)..A(4)", additions, "meV")
show("gate thresholds for electrons 1..5", thresholds * 1e3, "mV")
show("gate spacings 1..4", np.diff(thresholds) * 1e3, "mV")
show("order-change case, valley splitting", Ev_large, "meV")
show("order-change case, A(1)..A(4)", swapped, "meV")
show("order-change case, closed result (invalid there)",
     closed_result(U, Ev_large, Eo), "meV")
print("TEMPERATURE")
show("ground-state degeneracies N=0..5", degeneracy, "", 0)
show("kT at 0.1 K", kB * T_cold, "meV", 4)
show("apparent A(1)..A(4) at 0.1 K", cold, "meV", 3)
show("kT at 4.2 K", kB * T_helium, "meV", 3)
show("apparent A(1)..A(4) at 4.2 K", helium, "meV")
show("kT at 300 K", kB * T_room, "meV", 1)
print("TUNNELLING ESTIMATE")
show("barrier height above the level", barrier_above_level, "meV", 1)
show("barrier width", barrier_width, "nm", 1)
show("longitudinal energy of the level", energy, "meV", 1)
print(f"transmission of one barrier: {transmission:.2e}")
show("level broadening, two barriers", broadening, "meV", 4)
print("INTERACTIONS IN AN UNSCREENED PARABOLIC DOT")
show("transverse mass / electron mass (rough)", mass_ratio, "")
show("relative permittivity (rough)", permittivity, "", 1)
show("oscillator length", length, "nm")
show("Coulomb energy at that length / Eo", strength, "")
show("two-electron quantum A(1)", pair_addition, "meV")
show("two-electron singlet-triplet gap within one valley", pair_gap, "meV")
show("classical charging part for A(1)..A(4)", classical, "meV")
print("no test failed")
```

Printed output:

```
INPUTS
charging energy U = e^2/C: 10.00 meV
valley splitting Ev: 1.00 meV
orbital spacing Eo: 4.00 meV
gate lever arm: 0.20
CONSTANT-INTERACTION RESULT
total capacitance: 16.02 aF
gate capacitance: 3.20 aF
one-electron levels filled 1..5: 0.00, 0.00, 1.00, 1.00, 4.00 meV
mu(1)..mu(5) at zero gate voltage: 5.00, 15.00, 26.00, 36.00, 49.00 meV
addition energies A(1)..A(4): 10.00, 11.00, 10.00, 13.00 meV
gate thresholds for electrons 1..5: 25.00, 75.00, 130.00, 180.00, 245.00 mV
gate spacings 1..4: 50.00, 55.00, 50.00, 65.00 mV
order-change case, valley splitting: 5.00 meV
order-change case, A(1)..A(4): 10.00, 14.00, 10.00, 10.00 meV
order-change case, closed result (invalid there): 10.00, 15.00, 10.00, 9.00 meV
TEMPERATURE
ground-state degeneracies N=0..5: 1, 2, 1, 2, 1, 4
kT at 0.1 K: 0.0086 meV
apparent A(1)..A(4) at 0.1 K: 10.012, 10.988, 10.012, 12.982 meV
kT at 4.2 K: 0.362 meV
apparent A(1)..A(4) at 4.2 K: 10.46, 10.62, 10.46, 12.20 meV
kT at 300 K: 25.9 meV
TUNNELLING ESTIMATE
barrier height above the level: 20.0 meV
barrier width: 10.0 nm
longitudinal energy of the level: 2.0 meV
transmission of one barrier: 2.39e-03
level broadening, two barriers: 0.0030 meV
INTERACTIONS IN AN UNSCREENED PARABOLIC DOT
transverse mass / electron mass (rough): 0.19
relative permittivity (rough): 11.7
oscillator length: 10.01 nm
Coulomb energy at that length / Eo: 3.07
two-electron quantum A(1): 9.43 meV
two-electron singlet-triplet gap within one valley: 1.29 meV
classical charging part for A(1)..A(4): 10.07, 6.25, 6.57, 6.31 meV
no test failed
```
